# Choosing Corner Shape in Classical Hall Simulations of a Ballistic Cross

## What symmetry leaves open

A ballistic-transport calculation asks for the outline of the scattering region. For a Hall cross, the corner shape is then a physical setting. This guide derives what it controls in a classical trajectory calculation, and how to choose it together with the field and the number of trajectories.

Take a two-dimensional degenerate electron gas in a fourfold-symmetric cross with mouths of width $W$. Atomic units are used in the algebra, $\hbar=e=m_e=1$, with $B$ the field in these units and $k$ the Fermi wavevector. The cyclotron radius is $\rho=k/B$. Hard walls reflect specularly, so a path depends on lengths alone: on $b=W/\rho=WB/k$ and on the ratios defining the corner. The conductance per spin-degenerate mode is $1/\pi$, and there are $N=kW/\pi$ modes when $N$ is large. Hence

$$R_H=\frac{\pi}{N}\,h(b,\text{shape}).$$

Let $t_F,t_L,t_R$ be the fractions of injected electrons leaving forward, to their left and to their right. For $b>0$ electrons turn left. Mirroring the cross about its current axis reverses $b$ and exchanges $t_L$ with $t_R$, so $h$ is odd in $b$. If it is differentiable at zero, it starts linearly. Symmetry fixes neither the size nor the sign of the slope; the corner does.

## From exit fractions to Hall resistance

The mouths are ideal contacts: they absorb every arrival and inject isotropically. Current enters at the left and leaves at the right; the top and bottom contacts draw none. By symmetry the contact potentials, measured as electron energies from their mean, are $u/2$ (left), $-u/2$ (right), $v/2$ (top) and $-v/2$ (bottom).

Write $D=t_L-t_R$ and $\Sigma=2t_F+t_L+t_R$. The top contact emits a fraction $t_F+t_L+t_R$ that does not return. It receives $t_L$ from the left, $t_R$ from the right and $t_F$ from the bottom. Zero net current gives

$$(t_F+t_L+t_R)\frac v2-t_L\frac u2+t_R\frac u2+t_F\frac v2=0,$$

so $v=Du/\Sigma$. The left contact receives $t_R$ from the top and $t_L$ from the bottom, since an electron entering from the bottom has the left contact on its left. Its current is

$$I=\frac N\pi\,\frac{\Sigma u+Dv}{2}=\frac N\pi\,\frac{u}{2}\left(\Sigma+\frac{D^2}{\Sigma}\right).$$

Dividing $v$ by $I$ gives $h=2D/(\Sigma^2+D^2)$. Since $\Sigma^2+D^2=4t_F^2+4t_F(t_L+t_R)+2(t_L^2+t_R^2)$,

$$h=\frac{t_L-t_R}{2t_F^2+2t_F(t_L+t_R)+t_L^2+t_R^2}.$$

A small Hall response can therefore come from few sideways exits, from nearly equal left and right exits, or from both.

## Two limits for checking a calculation

**Sharp corners, weak field.** The cross is then a square of side $W$ whose four edges are the mouths. A left-turning orbit makes $\sigma=\ell-(b/W)A$ stationary. Here $\ell$ is its length and $A=\frac12\int(x\,dy-y\,dx)$. To first order in $b$, both may be evaluated on the straight chord, because the chord already makes $\ell$ stationary.

Injected flux is proportional to $\cos\theta\,d\theta\,dy=ds\,dy$ with $s=\sin\theta$, and totals $2W$. The derivative of $\sigma$ with respect to the starting point is minus the tangential momentum there, including a part that depends on position alone. Changing variables from $s$ to the end point $x$ on the top edge gives

$$t_L=\frac1{2W}\iint\left|\frac{\partial^2\sigma}{\partial y\,\partial x}\right|dy\,dx .$$

Start at $(-W/2,y)$, end at $(x,W/2)$, and set $\xi=x+W/2$, $\eta=W/2-y$. Then $\ell=\sqrt{\xi^2+\eta^2}$ and $A=\frac12(-W^2/4-xy)$, so

$$\frac{\partial^2\sigma}{\partial y\,\partial x}=\frac{\xi\eta}{\ell^3}+\frac{b}{2W}.$$

The first term is $-\partial^2\ell/\partial\xi\partial\eta$. Its integral over the square follows from the corner values of $\ell$: $-(\sqrt2W-W-W+0)=(2-\sqrt2)W$. The second integrates to $bW/2$. For the bottom edge, with $\eta$ measured from that edge, the length term becomes $-\xi\eta/\ell^3$ while the area term keeps its sign. The absolute value is then $\xi\eta/\ell^3-b/2W$, except in thin strips along the edges $\xi=0$ and $\eta=0$, where the change of sign alters the integral only at order $b^2$. Hence

$$t_{L,R}=1-\frac1{\sqrt2}\pm\frac b4 .$$

No electron returns at zero field, and $t_F$ is even in $b$, so $t_F=\sqrt2-1$ to this order. The denominator of $h$ becomes $2(t_F+t_L)^2=2(1/\sqrt2)^2=1$ at zero field, whence $h=b/2$.

The bulk value is $B/n$ with $n=k^2/2\pi$. In the same unit it is $h_{\rm bulk}=(2\pi B/k^2)(kW/\pi^2)=2b/\pi$. The sharp cross therefore has $\pi/4$ of the bulk slope. At $b=0.05$ simulation gives $h=0.02503\pm0.00009$, against 0.02500.

**Strong field.** When the cyclotron diameter is well below $W$ and walls separate the mouths, electrons skip along the wall to the left-hand contact. An electron leaving a straight wall at angle $\psi$ advances by $2\rho\sin\psi$ per skip. Exactly one skip of each such orbit has its two bounce points on opposite sides of the mouth line, so the last bounce point before the line lies within one advance of it. An arc longer than a half circle may recross the line, but only the last inward crossing leads to transmission, so each orbit counts once. The flux measure, position times tangential momentum, is conserved along the orbits and can be evaluated at the wall. Integrating this advance over tangential momentum $\cos\psi$ and dividing by $2W$ gives

$$t_L=\frac{1}{2W}\int_0^\pi2\rho\sin^2\psi\,d\psi=\frac{\pi\rho}{2W}=\frac{\pi}{2b}.$$

With $t_F=t_R=0$, $h=1/t_L=2b/\pi$, the bulk value. Simulation at $b=4$ with quarter-circle corners of radius $W$ gives 2.546, equal to the formula at that precision although the wall is curved. Do not apply this check to the sharp cross above: its mouths meet at the corners, leaving no wall to skip along. Some electrons then leave to the right, and $h$ tends to only 0.87 of the bulk value.

## What a gradual corner does

Let each lead open along circular arcs of radius $R$ that start parallel to the lead and turn through an angle $g$. Neighbouring arcs meet at a tip on the diagonal. The tip coordinates have magnitude $p$, and each mouth lies at distance $X$ from the centre:

$$p=\frac W2+R(1-\cos g),\qquad X=p+R\sin g.$$

The choice $g=45^\circ$ gives an ordinary quarter circle.

Consider an electron moving towards the centre at angle $\theta$ to the lead axis, about to meet a wall that recedes at slope $\beta$. In zero field it can strike this wall only if $\theta>\beta$. Mirroring its velocity in the tangent changes the angle to $2\beta-\theta$, whose magnitude is below $\theta$; for $\theta>2\beta$ the magnitude is $\theta-2\beta$. Bounces in the entrance flare therefore narrow the beam.

For small $\beta$ the accumulated effect is simple. Between bounces the electron advances $w/\tan\theta$, where $w$ is the local width. Both walls recede, so $\Delta w=2\beta w/\tan\theta$, while $\Delta\theta=-2\beta$. Dividing,

$$\frac{d\theta}{dw}=-\frac{\tan\theta}{w}\quad\Longrightarrow\quad w\sin\theta=\text{constant}.$$

The flare opens from $W$ to $2p$, so the beam reaches the centre within a cone of half-angle $\alpha$, with $\sin\alpha=W/2p$.

Suppose $\alpha<45^\circ$. An electron that strays into the top flare makes an angle $90^\circ-\theta$ with that flare's axis. To pass its mouth it would need $2p\cos\theta\le W$, or $\cos\theta\le\sin\alpha$. But $\theta\le\alpha<45^\circ$ implies $\cos\theta>\sin\alpha$. The narrowing flare turns it back with its small vertical velocity reversed. Crossing the central square sideways, it then drops by at most $2p\tan\theta<2p$, so it reaches the left or right flare before the bottom one. In the gradual limit at vanishing field, side transmission is zero, and the Hall imbalance $D$ vanishes with it.

A real flare leaks, which leads to three conditions:

1. **Opening.** $\alpha<45^\circ$ requires $2p>\sqrt2\,W$.
2. **Gradualness.** The largest change of angle per bounce, $2g$, should stay below $\alpha$. This is an estimate of where the small-slope argument fails, not a sharp boundary.
3. **Field.** One crossing of the centre turns the electron by about $2pb/W$ radians. This should be small compared with the margin $\pi/4-\alpha$. The estimate leaves out bending inside the flares, which grows with their length, so meeting it does not guarantee a small leak in a long flare.

## How the trajectories are followed

Draw $y$ uniformly across the mouth and $s=\sin\theta$ uniformly between $-1$ and $1$. This is the flux measure above; uniform $\theta$ would overweight grazing electrons.

The orbit is a circle with centre $\mathbf c$, traversed anticlockwise. A solid corner is the overlap of two discs of radius $R$, one for each adjoining flare. Let a disc centre lie at distance $d$ from $\mathbf c$, in direction $\chi$. The law of cosines gives the turning angle to entry,

$$\phi=\chi-\arccos\frac{\rho^2+d^2-R^2}{2\rho d}-\phi_0\pmod{2\pi},$$

where $\phi_0$ is the electron's present polar angle about $\mathbf c$. The minus sign selects entry, not exit. An entry counts only if the point also lies in the partner disc. For a mouth line at distance $X$ with outward normal $\mathbf n$ in direction $\nu$, the outward crossing is at

$$\phi=\nu-\arccos\frac{X-\mathbf c\cdot\mathbf n}{\rho}-\phi_0\pmod{2\pi}.$$

The smallest valid $\phi$ is the next event. A wall mirrors the velocity in its tangent; a mouth ends the path. No time step enters. A separate small-step integration with $R=2W$, $g=30^\circ$ and $b=0.3$ was run on 300 electrons. Of those that left the cross in both calculations, 96.3% reached the same mouth. The test required more than 90%, because convex walls amplify small stepping errors.

## Choosing the shape

The following results hold $b=0.05$ fixed. The last column is $R_H$ divided by the bulk value, with a standard error estimated from the spread of eight randomly shifted sets of starting points; the sharp cross has 0.786. An error taken from eight values is itself rough and can come out too small. For $R=40W$ the independent-electron formula given below yields ±0.07 rather than ±0.04, and other starting points give $+0.17\pm0.06$, so the sign of that entry is not settled.

| $R/W$ | $g$ | $t_L+t_R$ | Hall/bulk |
|---:|---:|---:|---:|
| 1 | 45° | 0.456 | 1.44 ± 0.12 |
| 2 | 45° | 0.422 | 1.62 ± 0.16 |
| 4 | 45° | 0.421 | 0.09 ± 0.22 |
| 10 | 12° | 0.138 | 1.13 ± 0.04 |
| 20 | 12° | 0.088 | −0.01 ± 0.10 |
| 40 | 12° | 0.103 | −0.06 ± 0.04 |
| 10 | 20° | 0.163 | −1.03 ± 0.07 |
| 20 | 20° | 0.220 | −0.98 ± 0.10 |

Rounding alone is no guarantee of suppression: the two smaller quarter circles raise the Hall response above bulk. For the third, the error is too large to establish suppression below half the sharp value.

The first two conditions help to interpret the side transmission of the flares. For $R=10W$, $g=12^\circ$, the opening is $2p=1.44W$ and $\alpha=44^\circ$, barely inside the first condition. For $R=20W$ at the same $g$, $\alpha=32^\circ$ exceeds $2g=24^\circ$, and the leak is the smallest in the table. For $R=40W$, $\alpha=21^\circ$ has fallen below $2g$. Both flares with $g=20^\circ$ violate the second condition and leak more. The one flare that meets both conditions with some margin thus leaks least. The conditions do not rank the others: the flare with $R=10W$, $g=12^\circ$ meets the first only narrowly, and leaks more than the one with $R=40W$, which fails the second. Five flares do not prove the pattern elsewhere.

Weak side transmission is also insufficient by itself. Both $20^\circ$ flares have a negative Hall response comparable in magnitude with the sharp one or larger, because their small leaks are unbalanced; for $R=20W$ the excess is only about two standard errors. The conditions select candidates; $t_L-t_R$ must still be computed.

## Choosing the number of trajectories

Each electron contributes $+1$, $-1$ or 0 to $D$. For $M$ independent electrons the standard error is

$$\delta D=\sqrt{\frac{t_L+t_R-D^2}{M}}.$$

Take $t_L+t_R=0.086$, the fresh-sample value for the selected flare below, where $D^2$ is negligible. The denominator of $h$ is about 1.26. To reach an error of one tenth of the sharp response at $b=0.05$, $\delta h=0.0025$, one needs $\delta D=1.26\times0.0025=0.00315$ and $M=0.086/0.00315^2\approx9\times10^3$. Halving $b$ halves the signal and, if $t_L+t_R$ stays fixed, requires four times as many electrons for the same relative precision; for the selected flare the leak falls slightly with $b$ and the factor is nearer 3.5. If a shape has been selected from a scan, recompute it with new starting points, so that a favourable fluctuation is not mistaken for suppression.

## Worked example: a GaAs cross

Select the flare with least side transmission, $R=20W$ and $g=12^\circ$. Then $2p=1.874W$ and $X=5.095W$. The gradual-limit cone is $32.2^\circ$. Since $\sin\theta$ is uniform within that cone, its predicted root-mean-square value is $\sin\alpha/\sqrt3=0.308$. Simulation gives 0.324 after the entrance, compared with 0.577 at injection.

A fresh sample at $b=0.05$ gives $t_F=0.7507$, $t_L=0.0431$ and $t_R=0.0429$. The Hall resistance is $0.006\pm0.025$ of bulk: consistent with zero, and below half the sharp value even after adding two standard errors. Both the reduced side transmission and this suppression passed their tests. The limit $|D|\le t_L+t_R$ would allow $|h|$ up to $0.086/1.26=0.068$, more than the sharp 0.025. The near balance of the two leaks is therefore essential to the result. The value near zero is particular to this shape: flares with $(R/W,g)=(16,12^\circ)$, $(25,12^\circ)$, $(20,10^\circ)$ and $(30,10^\circ)$ also meet the first two conditions and give about 0.30, 0.12, 0.31 and −0.17 of bulk, each uncertain by about 0.06.

For $W=200$ nm and density $3\times10^{11}$ cm$^{-2}$, the Fermi wavelength is 45.8 nm. Thus $N=2W/\lambda_F=8.7$, the resistance unit $\pi/N$ becomes 1477 ohm, and $b=1$ corresponds to 0.452 T.

| $B$ (T) | Sharp (ohm) | Flared (ohm) |
|---:|---:|---:|
| 0.0113 | 18.4 | −1.9 ± 0.8 |
| 0.0226 | 37.0 | 1.2 ± 2.3 |
| 0.0452 | 73.1 | 12.7 ± 3.9 |
| 0.0904 | 145.1 | 107.0 ± 4.2 |

The sign at the two lowest fields is not settled: the eight-set error of 0.8 ohm in the first row is fortuitously small, and the formula for $\delta D$ gives about 2.5 ohm. At 0.0452 T the flared response is roughly a quarter of the sharp one (17 ± 5% in this sample, 28 ± 3% in one twice as large); at 0.0904 T it is 74 ± 3%. The third condition gives a comparable scale: equating $2pb/W$ to $\pi/4-\alpha=0.22$ yields $b\approx0.12$, or 0.054 T. Suppression is a low-field property of this shape.

## Relation to real devices and metal lines

The density and mass, $0.067m_e$, are rough typical GaAs values; the mobility, $5\times10^6$ cm$^2$/Vs, belongs to very clean material. At 4 K, $kT/E_F=0.032$, and at 0.0226 T the Landau spacing is 0.4% of $E_F$. The mean path is 3.9 µm against a mean free path of 45 µm, so by this estimate impurities and phonons randomize the direction of 8% of electrons inside the cross. The mean free path is taken from the mobility, which hardly registers small-angle scattering; such scattering can be more frequent and is not included. Nor does the mobility directly show collisions between electrons, which conserve their total momentum. A golden-rule estimate with static screening puts several µm between such collisions at 4 K, comparable with the mean path. The independent-electron results therefore call for a lower temperature, where the rate of these collisions falls somewhat more slowly than $T^2$. Walls matter too: at an assumed specularity of 0.95 per bounce, 27% suffer a diffuse reflection. If those electrons acquired the sharp-cross imbalance while the denominator stayed fixed, they would add $0.27\times0.025/1.26=0.005$ to $h$, or about 8 ohm at 0.0226 T. This is an illustration, not a bound. With $\lambda_F/W=0.23$, interference is also not negligible, and its effect on $R_H$ is not estimated here. Real confining walls are softer than these hard ones.

A copper interconnect lies elsewhere. A free-electron estimate for a 20 nm line gives a cyclotron radius of 9 µm at 1 T, hence $b=0.0022$. Such a line stays at very low $b$, but with a rough room-temperature mean free path of 40 nm only about 0.25% of electrons moving in the plane would leave the same scaled shape unscattered, including those that return to the source. Motion out of the plane lengthens the paths and lowers this share further. The ballistic corner setting should not be used to predict its Hall resistance. The numerical output below gives the remaining values.

## Values computed for the example and the checks

```
Sharp, b=0.001: tF=0.4141 tL=0.2932 tR=0.2927
Sharp, b=0.05: h=0.02503 +- 0.00009; b/2=0.02500
Sharp Hall/bulk: 0.786; pi/4=0.785
Quarter circle R/W=1, b=4.0: h=2.546; 2b/pi=2.546
Integrator agreement (R/W=2, g=30 deg, b=0.3): 0.963
Scan at b=0.05: R/W, g (deg), tF, tL, tR, Hall/bulk, std error
  1 45 0.4042 0.2465 0.2098 1.440 0.122
  2 45 0.3976 0.2301 0.1918 1.621 0.163
  4 45 0.3798 0.2116 0.2097 0.088 0.221
  10 12 0.6964 0.0901 0.0482 1.125 0.035
  20 12 0.7486 0.0437 0.0439 -0.005 0.097
  40 12 0.6953 0.0507 0.0527 -0.057 0.035
  10 20 0.5848 0.0669 0.0960 -1.030 0.069
  20 20 0.4874 0.0989 0.1212 -0.977 0.098
Selected: R/W=20, g=12 deg, 2p/W=1.874, X/W=5.095
Fresh sample: tF=0.7507 tL=0.0431 tR=0.0429
Fresh Hall/bulk: 0.006 +- 0.025
Fresh flared/sharp Hall ratio: 0.008
RMS sin(angle): injected 0.577, after entrance 0.324
Gradual-limit estimate: RMS 0.308, cone 32.2 deg
GaAs inputs: W=200 nm, n=3.0e+11 cm^-2
  mass=0.067 m_e, mobility=5e+06 cm2/Vs, T=4.0 K
Flare radius: 4000 nm; mouth to mouth: 2038 nm
Fermi energy: 0.01072 eV; Fermi wavelength: 45.8 nm
Modes N: 8.74; resistance unit: 1476.6 ohm
Field for b=1: 0.4518 T
Field sweep: b, B (T), sharp R_H, flared R_H, error, bulk (ohm)
  0.025 0.0113 18.4 -1.9 0.8 23.5
  0.050 0.0226 37.0 1.2 2.3 47.0
  0.100 0.0452 73.1 12.7 3.9 94.0
  0.200 0.0904 145.1 107.0 4.2 188.0
Mean path: 3932 nm; mean free path: 45184 nm
Fraction scattered in the cross: 0.080
Mean bounces: 8.40
Fraction with a diffuse bounce at specularity 0.95: 0.273
Fermi wavelength / W: 0.229
kT/EF: 0.0322
Landau spacing/EF at 0.0226 T: 0.00364
Copper inputs: n=8.5e+28 m^-3, W=20 nm, mfp=40 nm
Copper cyclotron radius at 1 T: 8953 nm
Copper b at 1 T: 0.00223
Copper fraction unscattered, same shape: 2.52e-03
```
